# The Wannier–Slater envelope equation and its Berry-connection correction: a numerical check

```python
"""Envelope equation of one band in a slowly varying potential V.

Result under test:
  [E(-i grad) + V + (grad V . A + A . grad V)/2] F = epsilon F
with A(k) = i <u_k | grad_k u_k>; the last term is minus force times A.
Model: square lattice, two orbitals per site, upper band of
  H0(k) = lam (sin kx sx + sin ky sy) + [gap + hop (2 - cos kx - cos ky)] sz
Slow potential: V = depth [2 - cos(q x) - cos(q y)], q = 2 pi / L.
Energies in eV, lengths in lattice constants a, wave vectors in 1/a.
kappa = depth q^2 is the curvature of V at the bottom of the well.
The full two-band lattice problem is the reference.
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh

lam, gap, hop, depth = 1.0, 1.5, 0.5, 0.3


def band(kx, ky):
    """Energy, smooth periodic upper-band vector, Berry connection."""
    dx, dy = lam * np.sin(kx), lam * np.sin(ky)
    dz = gap + hop * (2 - np.cos(kx) - np.cos(ky))
    d = np.sqrt(dx**2 + dy**2 + dz**2)
    u = np.stack([d + dz + 0j, dx + 1j * dy], axis=-1)
    u /= np.sqrt(2 * d * (d + dz))[..., None]
    ax = dy * lam * np.cos(kx) / (2 * d * (d + dz))
    ay = -dx * lam * np.cos(ky) / (2 * d * (d + dz))
    return d, u, ax, ay


def k_grid(L):
    k = 2 * np.pi * np.arange(L) / L
    return np.meshgrid(k, k, indexing="ij")


def shifts(L):
    """Matrices taking grid index i+1 to i along each direction."""
    s = sp.csr_matrix((np.ones(L), (np.arange(L), (np.arange(L) + 1) % L)),
                      shape=(L, L))
    one = sp.identity(L, format="csr")
    return sp.kron(s, one, format="csr"), sp.kron(one, s, format="csr")


def crystal(L, v0):
    """Full two-band Hamiltonian in real space with the slow potential."""
    tx, ty = shifts(L)
    one = sp.identity(L * L, format="csr")
    s_x = np.array([[0, 1], [1, 0]], dtype=complex)
    s_y = np.array([[0, -1j], [1j, 0]])
    s_z = np.diag([1.0 + 0j, -1.0])
    mass = (gap + 2 * hop) * one - hop * (tx + tx.T + ty + ty.T) / 2
    h = (sp.kron(lam * (tx - tx.T) / 2j, s_x)
         + sp.kron(lam * (ty - ty.T) / 2j, s_y) + sp.kron(mass, s_z))
    x = np.arange(L)
    c = np.cos(2 * np.pi * x / L)
    v = v0 * (2 - c[:, None] - c[None, :])
    return (h + sp.kron(sp.diags(v.ravel()), np.eye(2))).tocsc()


def slow_potential(L):
    """V and its gradient as matrices between wave vectors."""
    tx, ty = shifts(L)
    q = 2 * np.pi / L
    ex, ey = tx.T, ty.T          # multiplication by exp(iqx), exp(iqy)
    v = depth * (2 * sp.identity(L * L) - (ex + ex.T + ey + ey.T) / 2)
    gx = depth * q * (ex - ex.T) / 2j
    gy = depth * q * (ey - ey.T) / 2j
    return v.tocsr(), gx.tocsr(), gy.tocsr()


def berry_term(gx, gy, ax, ay):
    dax, day = sp.diags(ax.ravel()), sp.diags(ay.ravel())
    return (gx @ dax + dax @ gx + gy @ day + day @ gy) / 2


def three_levels(h):
    """Three upper-band levels nearest above the bottom of the band."""
    rng = np.random.default_rng(1)
    n = h.shape[0]
    start = rng.normal(size=n) + 1j * rng.normal(size=n)
    w, vec = eigsh(sp.csc_matrix(h, dtype=complex), k=3, sigma=gap - 0.1,
                   which="LM", v0=start)
    order = np.argsort(w)
    return w[order], vec[:, order]


# Wannier functions: matrix elements of H0 and of position
n = 48
kx, ky = k_grid(n)
energy, u, ax, ay = band(kx, ky)
wannier = np.fft.ifft2(u, axes=(0, 1))
site = np.fft.fftfreq(n) * n
h_free = crystal(n, 0.0)
e_coef, a_coef = np.fft.ifft2(energy), np.fft.ifft2(ax)
for R in [(0, 0), (0, 1), (1, 1), (2, 1)]:
    moved = np.roll(wannier, R, axis=(0, 1))
    hopping = np.vdot(moved.ravel(), h_free @ wannier.ravel())
    position = np.vdot(moved, site[:, None, None] * wannier)
    assert abs(hopping - e_coef[R]) < 1e-10
    assert abs(position - a_coef[R]) < 1e-7
    if R == (0, 1):
        hop01, pos01 = hopping, position

# Curvature and metric at the band minimum, and the Chern number
h = 1e-3
corners = [(-h/2, -h/2), (h/2, -h/2), (h/2, h/2), (-h/2, h/2)]
uc = [band(np.array(a), np.array(b))[1] for a, b in corners]
loop = np.prod([np.vdot(uc[i], uc[(i + 1) % 4]) for i in range(4)])
omega = -np.angle(loop) / h**2
u_a = band(np.array(-h/2), np.array(0.0))[1]
u_b = band(np.array(h/2), np.array(0.0))[1]
metric = (1 - abs(np.vdot(u_a, u_b))**2) / h**2
assert abs(omega + lam**2 / (2 * gap**2)) < 1e-5
assert abs(metric - lam**2 / (4 * gap**2)) < 1e-5
u10, u01 = np.roll(u, -1, 0), np.roll(u, -1, 1)
u11 = np.roll(u10, -1, 1)


def link(a, b):
    return np.sum(a.conj() * b, axis=-1)


flux = -np.angle(link(u, u10) * link(u10, u11) * link(u11, u01)
                 * link(u01, u))
chern = flux.sum() / (2 * np.pi)
assert abs(chern) < 1e-9


# Order of the neglected terms, in two different smooth gauges
def remainders(L, twist):
    px, py = k_grid(L)
    _, vec, bx, by = band(px, py)
    vec = vec * np.exp(1j * twist * np.sin(px + py))[..., None]
    slope = twist * np.cos(px + py)
    v, gx, gy = slow_potential(L)
    c = v.tocoo()
    up = vec.reshape(-1, 2)
    low = np.stack([-up[:, 1].conj(), up[:, 0].conj()], axis=1)
    inside = np.sum(up[c.row].conj() * up[c.col], axis=1)
    across = np.sum(low[c.row].conj() * up[c.col], axis=1)
    v_in = sp.csr_matrix((c.data * inside, (c.row, c.col)), shape=v.shape)
    v_out = sp.csr_matrix((c.data * across, (c.row, c.col)), shape=v.shape)
    first = berry_term(gx, gy, bx - slope, by - slope)
    return np.array([abs(m).sum(axis=1).max()
                     for m in (v_in - v, v_in - v - first, v_out)])


rem = {}
for twist in (0.0, 0.4):
    r1, r2 = remainders(30, twist), remainders(60, twist)
    ratio = r1 / r2
    assert 1.8 < ratio[0] < 2.2      # without connection: first order
    assert 3.5 < ratio[1] < 4.5      # with connection: second order
    assert 1.8 < ratio[2] < 2.2      # interband coupling: first order
    rem[twist] = ratio

# Levels of the well: full crystal against envelope equation
sizes = (24, 48, 72)
full, env, kappa = {}, {}, {}
for L in sizes:
    kappa[L] = depth * (2 * np.pi / L)**2
    px, py = k_grid(L)
    e_k, u_k, bx, by = band(px, py)
    v, gx, gy = slow_potential(L)
    wannier_slater = sp.diags(e_k.ravel()) + v
    full[L], states = three_levels(crystal(L, depth))
    env[L], _ = three_levels(wannier_slater + berry_term(gx, gy, bx, by))
    if L == 48:
        plain = eigh(wannier_slater.toarray(), eigvals_only=True,
                     subset_by_index=[0, 2])
        turn = []
        for j in (1, 2):
            psi_k = np.fft.fft2(states[:, j].reshape(L, L, 2), axes=(0, 1))
            F = np.sum(u_k.conj() * psi_k, axis=-1)
            turn.append(F[0, 1] / F[1, 0])

split = {L: full[L][2] - full[L][1] for L in sizes}
split_env = {L: env[L][2] - env[L][1] for L in sizes}
error = {L: abs(split_env[L] / split[L] - 1) for L in sizes}
assert abs(plain[2] - plain[1]) < 1e-10     # no connection, no splitting
assert error[48] < 0.03 and error[48] < error[24]
assert abs(turn[0] + 1j) < 1e-6             # lower level: m = -1
assert abs(turn[1] - 1j) < 1e-6             # upper level: m = +1

# Wide-well limits, by a quadratic in 1/L through the three sizes
split_ratio = {L: split[L] / (-kappa[L] * omega) for L in sizes}
shift = {L: full[L][0] - env[L][0] for L in sizes}
shift_ratio = {L: shift[L] / (kappa[L] * metric) for L in sizes}


def wide_limit(r):
    inv = np.array([1 / L for L in sizes])
    return np.linalg.solve(np.vander(inv, 3), [r[L] for L in sizes])[2]


split_limit, shift_limit = wide_limit(split_ratio), wide_limit(shift_ratio)
assert abs(split_limit - 1) < 0.08
assert abs(shift_limit - 1) < 0.08

print(f"lambda = {lam:.2f} eV, Delta = {gap:.2f} eV, t = {hop:.2f} eV")
print(f"V0 = {depth:.2f} eV, main well L = 48 a")
print(f"Chern number of upper band = {abs(chern):.6f}")
print(f"Wannier hopping, R=(0,1): {hop01.real:.6f} eV")
print(f"Wannier <w_R|x|w_0>, R=(0,1): imaginary part {pos01.imag:.6f} a")
print(f"Berry curvature at k=0: {omega:.6f} a^2")
print(f"metric g_xx at k=0: {metric:.6f} a^2")
print("Remainder ratios, L=30 over L=60 (dimensionless):")
for twist in rem:
    a, b, c = rem[twist]
    print(f" gauge twist {twist:.1f}: without A {a:.3f}, with A {b:.3f},"
          f" interband {c:.3f}")
print("Levels for L = 48 a, in eV (ground, m=-1, m=+1):")
for name, lev in (("Wannier-Slater", plain), ("with Berry term", env[48]),
                  ("full crystal", full[48])):
    print(f" {name}: " + ", ".join(f"{e:.6f}" for e in lev))
print(f"F(0,q)/F(q,0), lower level: imaginary part {turn[0].imag:.4f}")
print(f"F(0,q)/F(q,0), upper level: imaginary part {turn[1].imag:.4f}")
for L in sizes:
    print(f"L = {L} a: kappa = {1e3 * kappa[L]:.4f} meV/a^2")
    print(f" splitting, full crystal: {1e3 * split[L]:.4f} meV")
    print(f" splitting, with Berry term: {1e3 * split_env[L]:.4f} meV")
    print(f" relative error of splitting: {100 * error[L]:.3f} percent")
    print(f" wide-well formula -kappa Omega: "
          f"{-1e3 * kappa[L] * omega:.4f} meV")
    print(f" full splitting / wide-well formula: {split_ratio[L]:.4f}")
    print(f" ground level, full minus envelope: {1e3 * shift[L]:.4f} meV")
    print(f" that shift / (kappa tr g / 2): {shift_ratio[L]:.4f}")
print(f"splitting ratio extrapolated to wide well: {split_limit:.4f}")
print(f"shift ratio extrapolated to wide well: {shift_limit:.4f}")
print("all good")
```

Running it gives:

```
lambda = 1.00 eV, Delta = 1.50 eV, t = 0.50 eV
V0 = 0.30 eV, main well L = 48 a
Chern number of upper band = 0.000000
Wannier hopping, R=(0,1): -0.235764 eV
Wannier <w_R|x|w_0>, R=(0,1): imaginary part 0.003555 a
Berry curvature at k=0: -0.222222 a^2
metric g_xx at k=0: 0.111111 a^2
Remainder ratios, L=30 over L=60 (dimensionless):
 gauge twist 0.0: without A 1.984, with A 3.876, interband 1.968
 gauge twist 0.4: without A 1.987, with A 3.887, interband 1.968
Levels for L = 48 a, in eV (ground, m=-1, m=+1):
 Wannier-Slater: 1.574624, 1.646569, 1.646569
 with Berry term: 1.574624, 1.646093, 1.647046
 full crystal: 1.575115, 1.646515, 1.647468
F(0,q)/F(q,0), lower level: imaginary part -1.0000
F(0,q)/F(q,0), upper level: imaginary part 1.0000
L = 24 a: kappa = 20.5617 meV/a^2
 splitting, full crystal: 3.2086 meV
 splitting, with Berry term: 3.2017 meV
 relative error of splitting: 0.215 percent
 wide-well formula -kappa Omega: 4.5693 meV
 full splitting / wide-well formula: 0.7022
 ground level, full minus envelope: 1.6977 meV
 that shift / (kappa tr g / 2): 0.7431
L = 48 a: kappa = 5.1404 meV/a^2
 splitting, full crystal: 0.9533 meV
 splitting, with Berry term: 0.9529 meV
 relative error of splitting: 0.048 percent
 wide-well formula -kappa Omega: 1.1423 meV
 full splitting / wide-well formula: 0.8346
 ground level, full minus envelope: 0.4908 meV
 that shift / (kappa tr g / 2): 0.8593
L = 72 a: kappa = 2.2846 meV/a^2
 splitting, full crystal: 0.4495 meV
 splitting, with Berry term: 0.4494 meV
 relative error of splitting: 0.020 percent
 wide-well formula -kappa Omega: 0.5077 meV
 full splitting / wide-well formula: 0.8854
 ground level, full minus envelope: 0.2292 meV
 that shift / (kappa tr g / 2): 0.9030
splitting ratio extrapolated to wide well: 0.9974
shift ratio extrapolated to wide well: 0.9977
all good
```
